# Quantised polarisation and zigzag edge charge of monolayer boron nitride: test program

```python
"""
Result under test: in a C3-symmetric AB honeycomb insulator with 8 valence
electrons per cell, whose gap stays open, with the symmetry kept, down to the
limit of filled anion shells, the polarisation P = (e/Omega)(p1 a1 + p2 a2) has
p1 = p2 = Zc/3 (mod 1), Zc = cation core charge.  An insulating zigzag
cation edge carries e*p2 (mod e) per repeat a, an anion edge the opposite.  Boron nitride (Zc = 3) is therefore in
the ZERO class: integer edge charge, and none at all with hydrogen ends.

Symbols: a lattice constant; a1 = a(1,0), a2 = a(1/2, sqrt(3)/2);
anion (N) at 0, cation (B) at (a1+a2)/3; orbitals s, px, py, pz.
Edge charges are in units of e per repeat; energies in eV; lengths in nm.
"""
import numpy as np
from scipy import constants as const
from pyscf import gto, scf

A_LAT = 0.25
D_BOND = A_LAT / np.sqrt(3)
SS, SP, PPS, PPP = -5.0, 5.5, 8.0, -2.5        # two-centre hoppings, eV
ONSITE = {"N": [-26.0, -14.0, -14.0, -14.0],
          "B": [-12.0, -8.0, -8.0, -8.0],
          "H": [-13.0]}
UNITS = np.array([[np.sqrt(3)/2, 0.5], [-np.sqrt(3)/2, 0.5], [0.0, -1.0]])
DELTAS = np.array([[1/3, 1/3], [-2/3, 1/3], [1/3, -2/3]])  # N to B, reduced


def bond_block(unit):
    """Hopping matrix from the row atom to the column atom along unit."""
    u = np.array([unit[0], unit[1], 0.0])
    h = np.zeros((4, 4))
    h[0, 0] = SS
    h[0, 1:] = SP * u
    h[1:, 0] = -SP * u
    h[1:, 1:] = np.outer(u, u) * (PPS - PPP) + np.eye(3) * PPP
    return h


def bulk_h(k1, k2, scales):
    h = np.zeros(k1.shape + (8, 8), complex)
    h[..., range(8), range(8)] = ONSITE["N"] + ONSITE["B"]
    for unit, delta, s in zip(UNITS, DELTAS, scales):
        phase = np.exp(2j*np.pi*(k1*delta[0] + k2*delta[1]))
        h[..., :4, 4:] += s * phase[..., None, None] * bond_block(unit)
    h[..., 4:, :4] = np.conj(np.swapaxes(h[..., :4, 4:], -1, -2))
    return h


def wannier_sum(orbitals, n_occ, scales=(1, 1, 1), axis=1):
    """Sum of Wannier centres along a reduced axis, from Berry phases."""
    n_t, n_l = 24, 400
    kt, kl = np.meshgrid(np.arange(n_t)/n_t, np.arange(n_l)/n_l,
                         indexing="ij")
    h = bulk_h(kt, kl, scales) if axis == 1 else bulk_h(kl, kt, scales)
    h = h[..., orbitals, :][..., orbitals]
    u = np.linalg.eigh(h)[1][..., :n_occ]
    pos = np.array([0.0]*4 + [1/3]*4)[orbitals]
    last = u[:, :1] * np.exp(-2j*np.pi*pos)[None, None, :, None]
    u = np.concatenate([u, last], axis=1)
    links = np.conj(np.swapaxes(u[:, :-1], -1, -2)) @ u[:, 1:]
    total = -np.angle(np.linalg.det(links)).sum(axis=1)
    phase = np.unwrap(np.angle(np.exp(1j*total)))
    return phase.mean() / (2*np.pi)


def off_integer(x):
    return x - np.round(x)


# ---- the classes allowed by threefold symmetry, by exhaustive search ----
grid = 60
classes = [(i, j) for i in range(grid) for j in range(grid)
           if (-i-j-i) % grid == 0 and (i-j) % grid == 0]
assert classes == [(0, 0), (20, 20), (40, 40)]

# ---- the gap survives every hopping strength ----
kk1, kk2 = np.meshgrid(np.arange(24)/24, np.arange(24)/24, indexing="ij")
gaps = []
for strength in (0.0, 0.25, 0.5, 1.0, 2.0):
    ev = np.linalg.eigvalsh(bulk_h(kk1, kk2, [strength]*3))
    gaps.append(ev[..., 4].min() - ev[..., 3].max())
bound = min(ONSITE["B"]) - max(ONSITE["N"])
assert min(gaps) > bound - 1e-9
bulk_gap = gaps[3]

# ---- Berry-phase polarisation; mesh error of the loops is O(1/N^2) ----
everything = list(range(8))
w1 = wannier_sum(everything, 4, axis=0)
w2 = wannier_sum(everything, 4, axis=1)
w_pi = wannier_sum([3, 7], 1)
w_sigma = wannier_sum([0, 1, 2, 4, 5, 6], 3)
p_axis1, p_axis2 = 3/3 - 2*w1, 3/3 - 2*w2
p_pi = 1/3 - 2*w_pi            # cores +1 on both atoms
p_sigma = 2/3 - 2*w_sigma      # remaining cores: +2 on B, +4 on N
assert abs(off_integer(p_axis1)) < 1e-3
assert abs(off_integer(p_axis2)) < 1e-3
assert abs(off_integer(p_pi - 1/3)) < 1e-3
assert abs(off_integer(p_sigma - 2/3)) < 1e-3


# ---- zigzag ribbon: N edge at the bottom, B edge at the top ----
def ribbon(hydrogen, vertical=1.0, edge_shift=0.0, cells=20, n_k=30):
    """Electron numbers per atom and the gap of a ribbon."""
    size = 8*cells + 2*hydrogen
    h0 = np.zeros((size, size), complex)
    h1 = np.zeros((size, size), complex)
    diag = np.array((ONSITE["N"] + ONSITE["B"])*cells
                    + ONSITE["H"]*(2*hydrogen))
    diag[:4] -= edge_shift
    diag[8*cells-4:8*cells] += edge_shift
    for m in range(cells):
        n, b = slice(8*m, 8*m+4), slice(8*m+4, 8*m+8)
        h0[n, b] += bond_block(UNITS[0])
        h1[n, b] += bond_block(UNITS[1])
        if m > 0:
            h0[n, slice(8*m-4, 8*m)] += vertical * bond_block(UNITS[2])
    if hydrogen:
        h0[:4, -2] = bond_block([0, -1])[:, 0]
        h0[8*cells-4:8*cells, -1] = bond_block([0, 1])[:, 0]
    n_occ = 4*cells + hydrogen
    density, top_v, low_c = np.zeros(size), -1e9, 1e9
    for k in np.arange(n_k)/n_k:
        upper = h0 + h1*np.exp(-2j*np.pi*k)
        ev, vec = np.linalg.eigh(upper + upper.conj().T + np.diag(diag))
        density += 2*(abs(vec[:, :n_occ])**2).sum(axis=1)/n_k
        top_v, low_c = max(top_v, ev[n_occ-1]), min(low_c, ev[n_occ])
    atoms = density[:8*cells].reshape(cells, 2, 4).sum(axis=2)
    return atoms, density[8*cells:], low_c - top_v


def edge_charges(result, z_c):
    """(anion edge, cation edge) charge by averaging over one cell."""
    atoms, hyd, _ = result
    cells = len(atoms)
    q = np.array([8 - z_c, z_c]) - atoms
    v = np.arange(cells)[:, None] + np.array([0.0, 1/3])
    w = np.clip(v - cells//2, 0, 1)
    low, high = ((1-w)*q).sum(), (w*q).sum()
    if len(hyd):
        low, high = low + 1 - hyd[0], high + 1 - hyd[1]
    return low, high


bare, capped = ribbon(0), ribbon(1)
shifted = ribbon(1, edge_shift=2.0)
assert bare[2] > 1.0 and capped[2] > 1.0 and shifted[2] > 1.0
bare_q = edge_charges(bare, 3)
capped_q = {z: edge_charges(capped, z) for z in (2, 3, 4)}
shifted_q = edge_charges(shifted, 3)
assert np.allclose(bare_q, (-1, 1), atol=1e-5)
for z in (2, 3, 4):
    assert np.allclose(capped_q[z], (1 - z/3, z/3 - 1), atol=1e-5)
    assert abs(off_integer(capped_q[z][1] - (z/3 - 2*w2))) < 1e-3
assert np.allclose(shifted_q, (0, 0), atol=1e-5)
pop_change = shifted[0][0, 0] - capped[0][0, 0]
assert abs(pop_change) > 0.01
ion_charge = 3 - capped[0][10, 1]

# ---- breaking the threefold symmetry removes the quantisation ----
broken = {}
for s in (0.98, 0.7):
    res = ribbon(0, vertical=s)
    assert res[2] > 1.0
    q_top = edge_charges(res, 3)[1]
    p_berry = 1.0 - 2*wannier_sum(everything, 4, scales=(1, 1, s))
    assert abs(off_integer(q_top - p_berry)) < 1e-3
    broken[s] = (q_top, off_integer(p_berry))
assert abs(off_integer(broken[0.7][0])) > 0.01


# ---- hydrogen-terminated triangular flakes ----
def flake(n, majority):
    """Zigzag triangle with n hexagons per side; positions in nm."""
    minority = "B" if majority == "N" else "N"
    sites = {}
    for i in range(n):
        for j in range(n - i):
            centre = A_LAT*np.array([i + j/2, j*np.sqrt(3)/2])
            for c in range(6):
                t = np.pi/6 + c*np.pi/3
                r = centre + D_BOND*np.array([np.cos(t), np.sin(t)])
                key = tuple(int(x) for x in np.round(r*1e4/5))
                near = [s for s in sites
                        if np.hypot(*(sites[s][1] - r)) < 1e-6]
                if not near:
                    sites[key] = (majority if c % 2 == 0 else minority, r)
    atoms = list(sites.values())
    caps = []
    for kind, r in atoms:
        bonds = [s - r for _, s in atoms
                 if 1e-6 < np.hypot(*(s - r)) < 1.1*D_BOND]
        if len(bonds) == 2:
            out = -(bonds[0] + bonds[1])
            length = 0.10 if kind == "N" else 0.12
            caps.append(("H", r + length*out/np.hypot(*out)))
    return atoms + caps


def closed_shell(atoms, z_c):
    """Net charge with all levels below the gap filled, and the gap."""
    start = np.cumsum([0] + [len(ONSITE[k]) for k, _ in atoms])
    h = np.diag(np.concatenate([ONSITE[k] for k, _ in atoms]))
    for i, (ki, ri) in enumerate(atoms):
        for j in range(i):
            kj, rj = atoms[j]
            dist = np.hypot(*(rj - ri))
            if dist < 0.16:
                blk = bond_block((rj - ri)/dist)
                blk = blk[:len(ONSITE[ki]), :len(ONSITE[kj])]
                h[start[i]:start[i+1], start[j]:start[j+1]] = blk
                h[start[j]:start[j+1], start[i]:start[i+1]] = blk.T
    ev = np.linalg.eigvalsh(h)
    filled = int((ev < -13.0).sum())
    core = {"H": 1, "B": z_c, "N": 8 - z_c}
    return sum(core[k] for k, _ in atoms) - 2*filled, ev[filled]-ev[filled-1]


flake_q = {}
for majority, edge in (("N", 0), ("B", 1)):
    small, large = flake(2, majority), flake(6, majority)
    for z in (2, 3, 4):
        q_s, gap_s = closed_shell(small, z)
        q_l, gap_l = closed_shell(large, z)
        assert min(gap_s, gap_l) > 1.0
        slope = (q_l - q_s)/(3*4)      # three edges, four more repeats each
        assert abs(slope - capped_q[z][edge]) < 1e-5
        flake_q[majority, z] = (q_s, q_l, slope)

hf = {}
for majority in ("N", "B"):
    atoms = flake(2, majority)
    mol = gto.M(atom=[(k, (10*r[0], 10*r[1], 0.0)) for k, r in atoms],
                basis="sto-3g", verbose=0)
    mf = scf.RHF(mol)
    mf.kernel()
    assert mf.converged
    ha = const.physical_constants["Hartree energy in eV"][0]
    n_pair = mol.nelectron//2
    name = "".join(f"{s}{sum(k == s for k, _ in atoms)}" for s in "BNH")
    hf[name] = (mf.mo_energy[n_pair] - mf.mo_energy[n_pair-1])*ha
    assert hf[name] > 5.0

# ---- what edges of +-e/3 would do to a real, polarisable ribbon ----
ROW = A_LAT*np.sqrt(3)/2
GAP, SCREEN, WIDTH, T_GROW, BREAKDOWN = 6.0, 0.7, 5.0, 1300.0, 10.0


def voltage(segments, charge, screen):
    """Edge-to-edge voltage of a strip with +-charge (e/repeat) edges."""
    x = np.arange(segments + 1)*ROW
    dist = abs(x[:, None] - x[None, :])
    log = np.log(np.where(dist > 0, dist, ROW)) - 1.5*np.eye(len(x))
    pref = const.e/(2*np.pi*const.epsilon_0*1e-9)
    chi = 2*const.epsilon_0*screen*1e-9/const.e
    grad = np.diff(np.eye(len(x)), axis=0)/ROW
    source = np.zeros(len(x))
    source[0], source[-1] = -charge/A_LAT, charge/A_LAT
    mat = np.eye(len(x)) - ROW*chi*pref*(grad.T @ grad @ log)
    phi = -pref*(log @ np.linalg.solve(mat, source))
    return phi[-1] - phi[0]


chi_big = 2*const.epsilon_0*1e4*1e-9/const.e
uniform = (1/3/A_LAT)*10*ROW/chi_big     # field uniform when W << screening
assert abs(voltage(10, 1/3, 1e4)/uniform - 1) < 0.01
n_seg = int(round(WIDTH/ROW))
width = n_seg*ROW
drop, drop_vac = voltage(n_seg, 1/3, SCREEN), voltage(n_seg, 1/3, 0.0)
field = drop/width*10                    # 1 V/nm = 10 MV/cm
assert drop > GAP and field > BREAKDOWN
n_crit = next(n for n in range(1, 100) if voltage(n, 1/3, SCREEN) > GAP)
q_allowed = GAP/drop/3
kt = const.k*T_GROW/const.e
line = const.e/(A_LAT*1e-9)*1e12

print(f"lattice constant a = {A_LAT:.3f} nm, bond = {D_BOND:.4f} nm")
print(f"hoppings ss, sp, pp-sigma, pp-pi = {SS}, {SP}, {PPS}, {PPP} eV")
for kind in "NBH":
    print(f"on-site {kind} (s, then p if present) = {ONSITE[kind][:2]} eV")
print("C3-allowed p1=p2:", [f"{i}/{grid}" for i, _ in classes])
print(f"model bulk gap = {bulk_gap:.3f} eV; guaranteed bound = {bound:.1f} eV")
print(f"smallest gap over hopping strengths 0 to 2 = {min(gaps):.3f} eV")
print(f"BN p1, p2 off nearest integer = {off_integer(p_axis1):.5f}, "
      f"{off_integer(p_axis2):.5f}")
print(f"pi part with unit cores, mod 1 = {p_pi % 1:.4f}")
print(f"sigma part with remaining cores, mod 1 = {p_sigma % 1:.4f}")
print(f"B atomic charge inside ribbon = {ion_charge:.4f} e")
print(f"bare BN edges: N {bare_q[0]:.5f}, B {bare_q[1]:.5f} e/repeat")
print(f"ribbon gaps: bare {bare[2]:.3f}, H-terminated {capped[2]:.3f} eV")
for z in (2, 3, 4):
    print(f"H edges, Zc={z}: anion {capped_q[z][0]:.5f}, "
          f"cation {capped_q[z][1]:.5f} e/repeat")
print("edge atoms shifted by 2 eV (N down, B up):")
print(f"  electrons on edge N change by {pop_change:.4f}")
print(f"  edge charges N {shifted_q[0]:.5f}, B {shifted_q[1]:.5f} e/repeat")
for s in (0.98, 0.7):
    print(f"vertical hopping x {s}: bare B edge {broken[s][0]:.5f} e/repeat, "
          f"Berry p2 off integer {broken[s][1]:.5f}")
for (maj, z), (qs, ql, sl) in flake_q.items():
    print(f"triangle, {maj} edges, Zc={z}: charge n=2 {qs} e, n=6 {ql} e, "
          f"slope {sl:.4f} e/repeat")
for name, gap in hf.items():
    print(f"RHF/STO-3G neutral {name}: HOMO-LUMO gap = {gap:.2f} eV")
print(f"one e per repeat = {1/A_LAT:.3f} e/nm = {line:.1f} pC/m")
print(f"e/3 per repeat = {1/(3*A_LAT):.3f} e/nm = {line/3:.1f} pC/m")
print(f"rough inputs: gap {GAP} eV, screening length {SCREEN} nm, "
      f"breakdown {BREAKDOWN} MV/cm")
print(f"hypothetical +-e/3 edges, width {width:.3f} nm:")
print(f"  voltage {drop:.2f} V (unscreened {drop_vac:.2f} V)")
print(f"  mean field {field:.1f} MV/cm")
print(f"  edge charge at which voltage equals gap = {q_allowed:.4f} e/repeat")
print(f"  first row-spaced width with voltage > gap = {n_crit*ROW:.3f} nm")
print(f"thermal energy at {T_GROW:.0f} K = {kt:.4f} eV; "
      f"exp(-gap/2kT) = {np.exp(-GAP/(2*kt)):.2e}")
print("checks complete")
```

Output:

```
lattice constant a = 0.250 nm, bond = 0.1443 nm
hoppings ss, sp, pp-sigma, pp-pi = -5.0, 5.5, 8.0, -2.5 eV
on-site N (s, then p if present) = [-26.0, -14.0] eV
on-site B (s, then p if present) = [-12.0, -8.0] eV
on-site H (s, then p if present) = [-13.0] eV
C3-allowed p1=p2: ['0/60', '20/60', '40/60']
model bulk gap = 6.000 eV; guaranteed bound = 2.0 eV
smallest gap over hopping strengths 0 to 2 = 2.000 eV
BN p1, p2 off nearest integer = -0.00000, -0.00000
pi part with unit cores, mod 1 = 0.3333
sigma part with remaining cores, mod 1 = 0.6667
B atomic charge inside ribbon = 0.5724 e
bare BN edges: N -1.00000, B 1.00000 e/repeat
ribbon gaps: bare 3.992, H-terminated 5.801 eV
H edges, Zc=2: anion 0.33333, cation -0.33333 e/repeat
H edges, Zc=3: anion 0.00000, cation -0.00000 e/repeat
H edges, Zc=4: anion -0.33333, cation 0.33333 e/repeat
edge atoms shifted by 2 eV (N down, B up):
  electrons on edge N change by 0.3164
  edge charges N -0.00000, B 0.00000 e/repeat
vertical hopping x 0.98: bare B edge 0.99194 e/repeat, Berry p2 off integer -0.00806
vertical hopping x 0.7: bare B edge 0.86405 e/repeat, Berry p2 off integer -0.13595
triangle, N edges, Zc=2: charge n=2 1 e, n=6 5 e, slope 0.3333 e/repeat
triangle, N edges, Zc=3: charge n=2 0 e, n=6 0 e, slope 0.0000 e/repeat
triangle, N edges, Zc=4: charge n=2 -1 e, n=6 -5 e, slope -0.3333 e/repeat
triangle, B edges, Zc=2: charge n=2 -1 e, n=6 -5 e, slope -0.3333 e/repeat
triangle, B edges, Zc=3: charge n=2 0 e, n=6 0 e, slope 0.0000 e/repeat
triangle, B edges, Zc=4: charge n=2 1 e, n=6 5 e, slope 0.3333 e/repeat
RHF/STO-3G neutral B6N7H9: HOMO-LUMO gap = 16.24 eV
RHF/STO-3G neutral B7N6H9: HOMO-LUMO gap = 15.72 eV
one e per repeat = 4.000 e/nm = 640.9 pC/m
e/3 per repeat = 1.333 e/nm = 213.6 pC/m
rough inputs: gap 6.0 eV, screening length 0.7 nm, breakdown 10.0 MV/cm
hypothetical +-e/3 edges, width 4.980 nm:
  voltage 22.85 V (unscreened 35.60 V)
  mean field 45.9 MV/cm
  edge charge at which voltage equals gap = 0.0875 e/repeat
  first row-spaced width with voltage > gap = 0.650 nm
thermal energy at 1300 K = 0.1120 eV; exp(-gap/2kT) = 2.34e-12
checks complete
```
